# Umklapp threshold and thermal activation for a circular Fermi surface: a numerical check

```python
"""
Umklapp collisions k1 + k2 = k3 + k4 + G of two carriers with energy k^2/(2m)
and a circular Fermi surface of radius kF (atomic units inside the program).

Results under test:
  * with all four states on the Fermi circle, phase space exists only for kF > G/4;
  * for kF < G/4 the thermal phase space
      I = int d2k1 d2k2 d2k3 d2k4 delta2(momentum) delta(energy) f1 f2 (1-f3)(1-f4)
    tends to 16 pi^(5/2) m^(7/2) T^(5/2) / G * exp(-Ea/T),
    with Ea = 2 [ (G/4)^2/(2m) - kF^2/(2m) ];
  * this limit needs T << b, where b is the extra pair energy at which one
    member of a pair reaches the Fermi level.
Symbols: G shortest reciprocal vector, m mass, T temperature as an energy,
mu chemical potential, V Fourier component of the lattice potential,
P total momentum of a pair, E total energy of a pair.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import convolve2d

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9          # nm
AU_TIME = sc.physical_constants["atomic unit of time"][0]     # s
KELVIN = sc.k / sc.e / HARTREE                                # hartree per K
CM2 = 1e-14 * BOHR**2                                         # cm^-2 to a.u.
rng = np.random.default_rng(7)

# Model inputs: rough typical values for a strained germanium hole well
period_nm, m = 20.0, 0.06
n_low, n_high = 5e10, 1.5e11             # cm^-2, below and above threshold
V_eV, mobility = 5e-4, 1e5               # eV, cm^2/(V s)
split_eV, kappa, atomic_nm = 0.1, 16.0, 0.4

G = 2 * np.pi * BOHR / period_nm
V = V_eV / HARTREE
density = n_low * CM2
kF = np.sqrt(2 * np.pi * density)
kF_high = np.sqrt(2 * np.pi * n_high * CM2)
eF, eF_high = kF**2 / (2 * m), kF_high**2 / (2 * m)
e_quarter = (G / 4)**2 / (2 * m)
E0 = 2 * e_quarter
Ea = E0 - 2 * eF
k_partner = -(G - kF) + np.sqrt(2 * G * (G - 2 * kF))
b = (k_partner**2 + kF**2) / (2 * m) - E0
assert kF < G / 4 < kF_high < G / 2


def chemical_potential(fermi_energy, T):
    return T * np.log(np.expm1(fermi_energy / T))


def lens_nodes(radius, ny=30, nx=80):
    """Nodes |P| and weights on the overlap of discs centred at 0 and G.
    Reversing the second axis of |P| gives |P - G|."""
    top = np.sqrt(radius**2 - G**2 / 4)
    t, wt = np.polynomial.legendre.leggauss(ny)
    y = top * (t + 1) / 2
    half = np.sqrt(radius**2 - y**2) - G / 2
    s, ws = np.polynomial.legendre.leggauss(nx)
    angle = s * np.pi / 2
    x = G / 2 + half[:, None] * np.sin(angle)
    weight = (top * wt * half)[:, None] * np.cos(angle) * ws * np.pi / 2
    return np.hypot(x, y[:, None]), weight


def lens_area(radius):
    return (2 * radius**2 * np.arccos(G / (2 * radius))
            - G / 2 * np.sqrt(4 * radius**2 - G**2))


def thermal_phase_space(mu, T, ne=60, nphi=96):
    """I reduced to pair variables, with all Fermi factors kept."""
    low = max(E0, 2 * mu - 30 * T)
    span = max(E0, 2 * mu) + 30 * T - low
    t, wt = np.polynomial.legendre.leggauss(ne)
    t, wt = (t + 1) / 2, wt / 2
    cosphi = np.cos((np.arange(nphi) + 0.5) * np.pi / (2 * nphi))
    total = 0.0
    for ti, wi in zip(t, wt):
        E = low + span * ti**2
        P, w = lens_nodes(2 * np.sqrt(m * E))
        q = np.sqrt(np.maximum(m * E - P**2 / 4, 0))
        c = P * q / (2 * m * T)
        X = (E / 2 - mu) / T
        pair = 0.5 / (np.cosh(X) + np.cosh(c[..., None] * cosphi))
        h = np.pi * m * pair.mean(axis=-1)
        total += 2 * ti * wi * span * np.sum(w * h * h[:, ::-1])
    return total


def activated_law(T):
    return 16 * np.pi**2.5 * m**3.5 * T**2.5 / G * np.exp(-Ea / T)


def circle_phase_space(k):
    """Angular phase space J of four states on a circle of radius k."""
    P, w = lens_nodes(2 * k)
    g = 4 / (P * np.sqrt(4 * k**2 - P**2))
    return np.sum(w * g * g[:, ::-1])


# Fermi-circle phase space against random angles
J_high = circle_phase_space(kF_high)
samples = 2_000_000
resultant = np.ones(samples, dtype=complex)
for _ in range(3):
    resultant += np.exp(2j * np.pi * rng.random(samples))
ring = 0.05 * kF_high
hit = np.abs(kF_high * np.abs(resultant) - G) < ring
J_random = (2 * np.pi)**4 * hit.mean() / (4 * np.pi * G * ring)
assert abs(J_random / J_high - 1) < 0.03
k_near = 1.002 * G / 4
J_edge = 4 * np.pi * k_near**-2.5 * np.sqrt(2 * k_near - G / 2)
assert abs(circle_phase_space(k_near) / J_edge - 1) < 0.02

# Thermal integral from its definition: energy delta as a narrow box,
# momenta drawn around the cheapest configuration
T8 = 8 * KELVIN
mu8 = chemical_potential(eF, T8)
var = 2 * m * T8
u = rng.normal(scale=np.sqrt(var), size=(3, 2, samples))
pdf = np.exp(-np.sum(u**2, axis=(0, 1)) / (2 * var)) / (2 * np.pi * var)**3
k1, k2, k3 = u
k1[0] += G / 4
k2[0] += G / 4
k3[0] -= G / 4
k4 = k1 + k2 - k3
k4[0] -= G
e1, e2, e3, e4 = [np.sum(k**2, axis=0) / (2 * m) for k in (k1, k2, k3, k4)]
box = 0.4 * T8
ok = np.abs(e1 + e2 - e3 - e4) < box
occupied = [1 / (1 + np.exp((e[ok] - mu8) / T8)) for e in (e1, e2, e3, e4)]
weight = occupied[0] * occupied[1] * (1 - occupied[2]) * (1 - occupied[3])
I_random = np.sum(weight / pdf[ok]) / (2 * box * samples)
del u, k1, k2, k3, k4, e1, e2, e3, e4, pdf, resultant
I8 = thermal_phase_space(mu8, T8)
assert abs(I_random / I8 - 1) < 0.05      # box width and sampling noise

# Low-temperature laws, bound and Arrhenius slope
P_test, w_test = lens_nodes(0.7 * G)
assert abs(w_test.sum() / lens_area(0.7 * G) - 1) < 1e-6


def boltzmann_bound(mu, T):
    """I with every occupation factor replaced by its Boltzmann upper bound."""
    def integrand(x):
        return np.exp(-x) * lens_area(2 * np.sqrt(m * (E0 + x * T))) / G**2
    value = quad(integrand, 0, 60, epsabs=0, epsrel=1e-6, limit=200)[0]
    return (np.pi * m)**2 * G**2 * T * np.exp(-(E0 - 2 * mu) / T) * value


def full_and_loss(kelvin):
    """Full integral and its relative deficit against the Boltzmann bound."""
    T = kelvin * KELVIN
    mu = chemical_potential(eF, T)
    value = thermal_phase_space(mu, T)
    return T, value, 1 - value / boltzmann_bound(mu, T)


Ta, Ia, loss_a = full_and_loss(0.25)
Tb, Ib, loss_b = full_and_loss(0.30)
assert abs(Ia / activated_law(Ta) - 1) < 0.02
assert abs(loss_a) < 1e-3
assert I8 < boltzmann_bound(mu8, T8)
slope = -np.log((Ia / Ta**2.5) / (Ib / Tb**2.5)) / (1 / Ta - 1 / Tb)
assert abs(slope / Ea - 1) < 0.005

# Occupation corrections vanish as sqrt(T) exp(-b/T); the tolerance covers
# corrections of relative order T/b to this limiting form
Tc, Ic, loss_c = full_and_loss(0.5)
Td, Id, loss_d = full_and_loss(0.625)
assert 0 < loss_c < loss_d
loss_slope = -np.log((loss_c / Tc**0.5) / (loss_d / Td**0.5)) / (1 / Tc - 1 / Td)
assert abs(loss_slope / b - 1) < 0.25

T1, I1, loss_1 = full_and_loss(1.0)
I1_high = thermal_phase_space(chemical_potential(eF_high, T1), T1)
cubic = m**4 * 2 * np.pi**2 / 3 * T1**3 * J_high
assert abs(I1_high / cubic - 1) < 0.05

# Weak square lattice: bands and Bloch states in plane waves
gi, gj = [a.ravel() for a in np.meshgrid(range(-2, 3), range(-2, 3), indexing="ij")]
neighbour = (np.abs(gi[:, None] - gi) + np.abs(gj[:, None] - gj)) == 1


def hamiltonian(kx, ky, strength):
    kinetic = ((kx[..., None] + gi * G)**2 + (ky[..., None] + gj * G)**2) / (2 * m)
    return kinetic[..., None] * np.eye(25) + strength * neighbour


half_mesh = 24
axis = np.arange(-half_mesh, half_mesh + 1) * G / (2 * half_mesh)
KX, KY = np.meshgrid(axis, axis, indexing="ij")
T4 = 4 * KELVIN


def lattice_activation(strength):
    """Cheapest umklapp pair energy in the zone, band energy at G/4, mu at 4 K."""
    bands = np.linalg.eigvalsh(hamiltonian(KX, KY, strength))
    lowest = bands[..., 0]
    size = 2 * half_mesh + 1
    pair_min = np.full((2 * size - 1, 2 * size - 1), np.inf)
    for i in range(size):
        for j in range(size):
            block = pair_min[i:i + size, j:j + size]
            np.minimum(block, lowest[i, j] + lowest, out=block)
    needed = np.maximum(pair_min[size - 1:], pair_min[:size]).min()
    zone = bands[:-1, :-1]
    cell = 2 * (G / (2 * half_mesh))**2 / (2 * np.pi)**2

    def excess(mu):
        x = np.clip((zone - mu) / T4, -500, 500)
        return cell * np.sum(1 / (1 + np.exp(x))) / density - 1
    mu = brentq(excess, -2 * eF, 4 * eF, xtol=1e-14)
    return needed, lowest[half_mesh + half_mesh // 2, half_mesh], mu


need_free, quarter_free, mu_free = lattice_activation(0.0)
need_V, quarter_V, mu_V = lattice_activation(V)
mu4 = chemical_potential(eF, T4)
assert abs(need_free / E0 - 1) < 1e-9
assert abs(mu_free / mu4 - 1) < 1e-3
assert abs(need_V / (2 * quarter_V) - 1) < 1e-9
shift = (need_V - 2 * mu_V) - (need_free - 2 * mu_free)


def bloch_state(kx):
    vectors = np.linalg.eigh(hamiltonian(np.array(kx), np.array(0.0), V))[1]
    return vectors[:, 0].reshape(5, 5)


initial, final = bloch_state(G / 4), bloch_state(-G / 4)
pair_in, pair_out = convolve2d(initial, initial), convolve2d(final, final)
overlap = np.sum(pair_out[1:] * pair_in[:-1])
overlap_weak = -V / (2 * e_quarter)
assert abs(overlap / overlap_weak - 1) < 0.02

# Golden-rule estimate: contact strength = inverse density of states,
# four equivalent reciprocal vectors, two carriers per collision
contact = np.pi / m


def rate_per_hole(I):
    per_area = 4 * 2 * np.pi * (contact * overlap)**2 * I / (2 * np.pi)**6
    return 2 * per_area / density / AU_TIME


# Sizes of neglected effects
tau = m * sc.m_e * mobility * 1e-4 / sc.e
broadening = sc.hbar / tau / sc.e
path_nm = sc.hbar * kF / (BOHR * 1e-9) / (m * sc.m_e) * tau * 1e9
q_tf, q_transfer = 2 * m / kappa, G / 2
static = 1 - np.sqrt(1 - (2 * kF / q_transfer)**2)
screen_ratio = q_tf / (q_transfer + q_tf * static)

print(f"lattice period: {period_nm:.1f} nm")
print(f"hole mass: {m:.3f} electron masses")
print(f"lattice Fourier component V: {V_eV:.5f} eV")
print(f"reciprocal vector G: {G / BOHR:.4f} nm^-1")
print(f"threshold wavenumber G/4: {G / 4 / BOHR:.5f} nm^-1")
print(f"threshold density: {(G / 4)**2 / (2 * np.pi) / CM2:.3e} cm^-2")
print(f"threshold filling: {(G / 4)**2 / (2 * np.pi) * (2 * np.pi / G)**2:.4f} holes per cell")
print(f"atomic lattice period (rough): {atomic_nm:.2f} nm")
print(f"threshold density, atomic lattice: {np.pi / (8 * atomic_nm**2) * 1e14:.2e} cm^-2")
print(f"density below threshold: {n_low:.2e} cm^-2")
print(f"its Fermi wavenumber: {kF / BOHR:.5f} nm^-1")
print(f"its Fermi energy: {eF * HARTREE:.6f} eV")
print(f"energy at G/4: {e_quarter * HARTREE:.6f} eV")
print(f"minimum pair energy E0: {E0 * HARTREE:.6f} eV")
print(f"activation energy Ea: {Ea * HARTREE:.6f} eV")
print(f"activation temperature Ea/kB: {Ea / KELVIN:.2f} K")
print(f"Arrhenius slope of full integral, 0.25 to 0.3 K: {slope * HARTREE:.6f} eV")
print(f"full integral / activated law at 0.25 K: {Ia / activated_law(Ta):.4f} (ratio)")
print(f"full integral / activated law at 1 K: {I1 / activated_law(T1):.4f} (ratio)")
print(f"extra pair energy b to reach the Fermi level: {b * HARTREE:.6f} eV")
print(f"same as a temperature b/kB: {b / KELVIN:.2f} K")
print(f"estimate (G/4-kF)^2/2m of b: {(G / 4 - kF)**2 / (2 * m) * HARTREE:.6f} eV")
print(f"exponent of occupation loss, 0.5 to 0.625 K: {loss_slope * HARTREE:.6f} eV")
print(f"occupation loss at 0.5 K and 1 K: {loss_c:.5f}, {loss_1:.5f} (fractions)")
print(f"random sampling / reduced integral at 8 K: {I_random / I8:.4f} (ratio)")
print(f"umklapp overlap factor, diagonalized: {overlap:.5f} (dimensionless)")
print(f"umklapp overlap factor, weak lattice: {overlap_weak:.5f} (dimensionless)")
for kelvin in (2, 4, 8):
    T = kelvin * KELVIN
    I = thermal_phase_space(chemical_potential(eF, T), T)
    print(f"{kelvin} K: Ea/kBT {Ea / T:.3f}, full/law {I / activated_law(T):.4f} (ratios), "
          f"umklapp rate per hole {rate_per_hole(I):.2e} s^-1")
    if kelvin == 4:
        I4 = I
I4_high = thermal_phase_space(chemical_potential(eF_high, T4), T4)
print(f"density above threshold: {n_high:.2e} cm^-2")
print(f"its Fermi wavenumber: {kF_high / BOHR:.5f} nm^-1")
print(f"its Fermi energy: {eF_high * HARTREE:.6f} eV")
print(f"random angles / circle phase space J: {J_random / J_high:.4f} (ratio)")
print(f"full integral / T^3 law at 1 K, above threshold: {I1_high / cubic:.4f} (ratio)")
print(f"phase space above / below threshold at 4 K: {I4_high / I4:.3e} (ratio)")
print(f"phase space 4 K / 1 K, above threshold: {I4_high / I1_high:.2f} (ratio)")
print(f"phase space 4 K / 1 K, below threshold: {I4 / I1:.3e} (ratio)")
print(f"shift of Ea by lattice potential at 4 K: {shift * HARTREE:.2e} eV")
print(f"thermal smearing kBT/eF at 4 K: {T4 / eF:.3f} (ratio)")
print(f"chemical potential minus eF at 4 K: {(mu4 - eF) * HARTREE:.2e} eV")
print(f"mobility (rough): {mobility:.1e} cm^2/(V s)")
print(f"disorder broadening hbar/tau: {broadening:.2e} eV")
print(f"disorder scattering rate 1/tau: {1 / tau:.2e} s^-1")
print(f"disorder momentum blur 1/path: {1 / path_nm:.5f} nm^-1")
print(f"momentum gap G/4 - kF: {(G / 4 - kF) / BOHR:.5f} nm^-1")
print(f"heavy-light hole splitting (rough): {split_eV:.2f} eV")
print(f"nonparabolicity, energy at G/4 / splitting: {e_quarter * HARTREE / split_eV:.3f} (ratio)")
print(f"dielectric constant (rough): {kappa:.1f} (dimensionless)")
print(f"screened / contact interaction at transfer G/2: {screen_ratio:.3f} (ratio)")
print("all assertions hold")
```

Running it gives:

```
lattice period: 20.0 nm
hole mass: 0.060 electron masses
lattice Fourier component V: 0.00050 eV
reciprocal vector G: 0.3142 nm^-1
threshold wavenumber G/4: 0.07854 nm^-1
threshold density: 9.817e+10 cm^-2
threshold filling: 0.3927 holes per cell
atomic lattice period (rough): 0.40 nm
threshold density, atomic lattice: 2.45e+14 cm^-2
density below threshold: 5.00e+10 cm^-2
its Fermi wavenumber: 0.05605 nm^-1
its Fermi energy: 0.001995 eV
energy at G/4: 0.003917 eV
minimum pair energy E0: 0.007834 eV
activation energy Ea: 0.003844 eV
activation temperature Ea/kB: 44.61 K
Arrhenius slope of full integral, 0.25 to 0.3 K: 0.003844 eV
full integral / activated law at 0.25 K: 0.9986 (ratio)
full integral / activated law at 1 K: 0.9764 (ratio)
extra pair energy b to reach the Fermi level: 0.000285 eV
same as a temperature b/kB: 3.30 K
estimate (G/4-kF)^2/2m of b: 0.000321 eV
exponent of occupation loss, 0.5 to 0.625 K: 0.000281 eV
occupation loss at 0.5 K and 1 K: 0.00051, 0.01825 (fractions)
random sampling / reduced integral at 8 K: 1.0082 (ratio)
umklapp overlap factor, diagonalized: -0.06382 (dimensionless)
umklapp overlap factor, weak lattice: -0.06382 (dimensionless)
2 K: Ea/kBT 22.305, full/law 0.8711 (ratios), umklapp rate per hole 4.34e-03 s^-1
4 K: Ea/kBT 11.152, full/law 0.6665 (ratios), umklapp rate per hole 1.31e+03 s^-1
8 K: Ea/kBT 5.576, full/law 0.4313 (ratios), umklapp rate per hole 1.27e+06 s^-1
density above threshold: 1.50e+11 cm^-2
its Fermi wavenumber: 0.09708 nm^-1
its Fermi energy: 0.005985 eV
random angles / circle phase space J: 1.0092 (ratio)
full integral / T^3 law at 1 K, above threshold: 0.9997 (ratio)
phase space above / below threshold at 4 K: 1.514e+04 (ratio)
phase space 4 K / 1 K, above threshold: 63.46 (ratio)
phase space 4 K / 1 K, below threshold: 7.406e+15 (ratio)
shift of Ea by lattice potential at 4 K: -3.03e-06 eV
thermal smearing kBT/eF at 4 K: 0.173 (ratio)
chemical potential minus eF at 4 K: -1.06e-06 eV
mobility (rough): 1.0e+05 cm^2/(V s)
disorder broadening hbar/tau: 1.93e-04 eV
disorder scattering rate 1/tau: 2.93e+11 s^-1
disorder momentum blur 1/path: 0.00271 nm^-1
momentum gap G/4 - kF: 0.02249 nm^-1
heavy-light hole splitting (rough): 0.10 eV
nonparabolicity, energy at G/4 / splitting: 0.039 (ratio)
dielectric constant (rough): 16.0 (dimensionless)
screened / contact interaction at transfer G/2: 0.710 (ratio)
all assertions hold
```
